# Surface Green functions by decimation, applied to a growing graphene edge: a program that tests the result

```python
"""
Renormalisation decimation for the surface Green function of a layered crystal.

Result under test: n iterations leave exact equations for layers 0, N, 2N, ...
with N = 2**n; the truncated surface block is that of an N-layer slab; and the
end of a uniform chain has density of states sqrt(4 t^2 - E^2)/(2 pi t^2).

h00: block of one layer; h01: coupling of a layer to the next deeper layer
z = E + i*eta: complex energy; eps_s, eps: effective surface and inner blocks
alpha, beta: effective couplings to the deeper and shallower retained layer
t: hopping magnitude (eV); ka: edge wavenumber times edge period
lam: decaying root of z = t (lam + 1/lam)
Example: pi electrons at a zigzag graphene edge, rough typical parameters.
Densities of states are per atom and per spin.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh

inv = np.linalg.inv


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def z_block(z, size):
    return np.asarray(z, dtype=complex)[..., None, None] * np.eye(size)


def decimate(z, h00, h01, n_iter, h_surface=None):
    zi = z_block(z, h00.shape[-1])
    eps_s = h00 if h_surface is None else h_surface
    eps, alpha, beta = h00, h01, dagger(h01)
    for _ in range(n_iter):
        g = inv(zi - eps)
        down_up = alpha @ g @ beta
        up_down = beta @ g @ alpha
        eps_s = eps_s + down_up
        eps = eps + down_up + up_down
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
    return eps_s, eps, alpha, beta


def surface_green(z, h00, h01, n_iter, h_surface=None):
    eps_s = decimate(z, h00, h01, n_iter, h_surface)[0]
    return inv(z_block(z, h00.shape[-1]) - eps_s)


def slab(h00, h01, layers):
    return (np.kron(np.eye(layers), h00)
            + np.kron(np.eye(layers, k=1), h01)
            + np.kron(np.eye(layers, k=-1), dagger(h01)))


def slab_green(z, h00, h01, layers):
    h = slab(h00, h01, layers)
    return inv(z * np.eye(len(h)) - h)


# ---- General matrix layers against direct inversion of slabs
rng = np.random.default_rng(7)
b = 3
raw = rng.normal(size=(b, b)) + 1j * rng.normal(size=(b, b))
r00 = (raw + dagger(raw)) / 2
r01 = 0.7 * (rng.normal(size=(b, b)) + 1j * rng.normal(size=(b, b)))
z_test = 0.3 + 0.05j
full = slab_green(z_test, r00, r01, 20)


def block(matrix, i, j):
    return matrix[i * b:(i + 1) * b, j * b:(j + 1) * b]


worst_spacing = 0.0
for n in range(4):
    N = 2**n
    eps_s, eps, alpha, beta = decimate(z_test, r00, r01, n)
    zi = z_test * np.eye(b)
    source = beta @ block(full, 0, 0)

    def residual(first, second):
        r = ((zi - eps) @ block(full, first, 0) - source
             - alpha @ block(full, second, 0))
        return np.linalg.norm(r) / np.linalg.norm(source)

    worst_spacing = max(worst_spacing, residual(N, 2 * N))
    assert residual(N, 2 * N) < 1e-7
    assert residual(N + 1, 2 * N + 1) > 1e-2     # another spacing must fail
    top = (zi - eps_s) @ block(full, 0, 0) - alpha @ block(full, N, 0)
    assert np.allclose(top, np.eye(b), atol=1e-9)
    short = slab_green(z_test, r00, r01, N)
    end = inv(zi - eps_s)
    assert np.allclose(end, block(short, 0, 0), atol=1e-9)
    middle = slab_green(z_test, r00, r01, 2 * N - 1)
    assert np.allclose(inv(zi - eps), block(middle, N - 1, N - 1), atol=1e-9)
    remainder = block(short, 0, N - 1) @ r01 @ block(full, N, 0)
    assert np.allclose(block(full, 0, 0) - end, remainder, atol=1e-9)
    grown = inv(zi - r00)
    for _ in range(N - 1):                       # growth by single layers
        grown = inv(zi - r00 - r01 @ grown @ dagger(r01))
    assert np.allclose(grown, end, atol=1e-9)

# ---- Rough typical parameters of the graphene example
t = 2.7                 # eV, nearest-neighbour hopping
a = 0.246               # nm, period along the zigzag edge
temperature = 1300.0    # K, growth temperature
t2 = 0.1                # eV, second-neighbour hopping
overlap = 0.1           # nearest-neighbour orbital overlap
edge_shift = 0.5        # eV, changed energy of the edge site
hubbard = 3.0           # eV, on-site repulsion
stiffness = 3000.0      # eV/nm^2, bond stretching stiffness
hop_decay = 3.0         # -d ln(t) / d ln(bond length)
kT = constants.k * temperature / constants.e
row_spacing = a * np.sqrt(3) / 2
hartree = constants.physical_constants["Hartree energy in eV"][0]


def chain_lambda(z):
    r = z / (2 * t)
    root = np.sqrt(r * r - 1 + 0j)
    return r - root if abs(r - root) < 1 else r + root


def semi_ellipse(E):
    return np.sqrt(4 * t**2 - E**2) / (2 * np.pi * t**2)


# ---- Uniform chain: moments and the multiplied wave phase
chain = slab(np.zeros((1, 1)), np.array([[-t]]), 10)
for p in (0, 2, 4, 6):
    moment = quad(lambda E: semi_ellipse(E) * E**p, -2 * t, 2 * t)[0]
    direct = np.linalg.matrix_power(chain, p)[0, 0]
    assert np.isclose(moment, direct, rtol=1e-6)
z_chain = 1.0 + 0.02j
lam = chain_lambda(z_chain)
for n in range(1, 9):
    N = 2**n
    _, eps, alpha, _ = decimate(z_chain, np.zeros((1, 1)),
                                np.array([[-t]]), n)
    folded = alpha[0, 0] * (lam**N + lam**(-N))
    assert np.isclose(z_chain - eps[0, 0], folded, rtol=1e-8)


# ---- Zigzag rows, checked against atomic positions
def graphene_rows(ka, second=0.0):
    ka = np.asarray(ka, dtype=float)
    x = 2 * np.cos(ka / 2)
    h00 = np.zeros(ka.shape + (2, 2))
    h01 = np.zeros(ka.shape + (2, 2))
    h00[..., 0, 0] = h00[..., 1, 1] = -second * 2 * np.cos(ka)
    h00[..., 0, 1] = h00[..., 1, 0] = -t * x
    h01[..., 1, 0] = -t
    h01[..., 0, 0] = h01[..., 1, 1] = -second * x
    return h00, h01


bond = a / np.sqrt(3)
atoms = []
for m in range(6):
    x0 = (m % 2) * a / 2
    atoms += [(x0, -1.5 * bond * m), (x0 + a / 2, -1.5 * bond * m - bond / 2)]
ka_test = 1.1
h_atoms = np.zeros((12, 12), dtype=complex)
for i, (xi, yi) in enumerate(atoms):
    for j, (xj, yj) in enumerate(atoms):
        for image in range(-3, 4):
            dx = xj - xi + image * a
            dist = np.hypot(dx, yj - yi)
            hop = -t * (abs(dist - bond) < 1e-6) - t2 * (abs(dist - a) < 1e-6)
            h_atoms[i, j] += hop * np.exp(1j * ka_test * dx / a)
assert np.allclose(h_atoms, slab(*graphene_rows(ka_test, t2), 6), atol=1e-10)

# ---- Semi-ellipse at the graphene edge, where both hoppings are equal
k00, k01 = graphene_rows(2 * np.pi / 3)
rank = np.linalg.matrix_rank(k01)
assert rank == 1
eta_fine = 1e-3
E_grid = np.linspace(-5, 5, 201)
rho_grid = -surface_green(E_grid + 1j * eta_fine, k00, k01, 18)[:, 0, 0].imag
rho_grid = rho_grid / np.pi
broadening_error = -eta_fine / (2 * np.pi * t**2)
deviation = rho_grid - semi_ellipse(E_grid)
assert np.max(np.abs(deviation - broadening_error)) < 1e-6

# ---- Convergence through the iterations
E_table, eta_table = 1.0, 0.02
z_table = E_table + 1j * eta_table
lam = chain_lambda(z_table)
exact_table = lam / t
table = []
for n in range(13):
    N = 2**n
    sites = 2 * N
    alpha = decimate(z_table, k00, k01, n)[2]
    G = surface_green(z_table, k00, k01, n)[0, 0]
    error = abs(G - exact_table)
    predicted = abs(lam**(2 * sites + 1) * (1 - lam**2)
                    / (t * (1 - lam**(2 * sites + 2))))
    assert np.isclose(error, predicted, rtol=1e-6, atol=1e-11)
    table.append((n, N * row_spacing, np.max(np.abs(alpha)),
                  -G.imag / np.pi, error))

tolerance = 1e-10
needed = []
for eta in (0.02, 0.01, 0.005):
    z = E_table + 1j * eta
    lam = chain_lambda(z)
    rows = np.log(1 / tolerance) / (-2 * np.log(abs(lam))) / 2
    estimate = int(np.ceil(np.log2(rows)))
    observed = next(n for n in range(25) if abs(
        surface_green(z, k00, k01, n)[0, 0] * t / lam - 1) < tolerance)
    assert observed == estimate
    needed.append((eta, observed, 2**observed - 1))

# ---- Zero-energy edge states
nk = 600
ka_grid = 2 * np.pi * (np.arange(nk) + 0.5) / nk
g00, g01 = graphene_rows(ka_grid)
x_grid = 2 * np.cos(ka_grid / 2)
z0 = 0.01j
weights = (z0 * surface_green(z0, g00, g01, 14)[:, 0, 0]).real
expected = np.maximum(0, 1 - x_grid**2)
clear = np.abs(1 - x_grid**2) > 0.1
assert np.max(np.abs(weights - expected)[clear]) < 1e-3
mean_weight = weights.mean()
mean_formula = np.sqrt(3) / np.pi - 1 / 3
assert abs(mean_weight - mean_formula) < 2e-4

# ---- Edge and interior densities at Lorentzian half-width kT
zT = 1j * kT
eps_s, eps, _, _ = decimate(zT, g00, g01, 14)
G_edge = inv(z_block(zT, 2) - eps_s)[:, 0, 0]
G_inside = inv(z_block(zT, 2) - eps)[:, 0, 0]
for i in range(0, nk, 37):
    u2 = (t * x_grid[i])**2
    roots = np.roots([zT * t**2, -(zT**2 + t**2 - u2), zT])
    assert np.isclose(G_edge[i], roots[np.argmin(roots.imag)], rtol=1e-7)
q = ka_grid[None, :]
band2 = t**2 * np.abs(x_grid[:, None] + np.exp(1j * q))**2
zone_sum = np.mean(zT / (zT**2 - band2))
assert np.isclose(G_inside.mean(), zone_sum, rtol=1e-6)
dos_edge = -G_edge.mean().imag / np.pi
dos_inside = -G_inside.mean().imag / np.pi

# ---- Sizes of neglected effects
E_peak = np.arange(0.0, 0.6, 0.001)


def edge_peak(ka, second=0.0, shift=0.0):
    h00, h01 = graphene_rows(ka, second)
    G = surface_green(E_peak + 0.002j, h00, h01, 14,
                      h00 + np.diag([shift, 0.0]))
    return E_peak[np.argmax(-G[:, 0, 0].imag)]


ka_mid = 0.8 * np.pi
x_mid = 2 * np.cos(ka_mid / 2)
peak_mid = edge_peak(ka_mid, second=t2)
peak_pi = edge_peak(np.pi, second=t2)
assert abs(peak_mid - t2 * (2 + x_mid**2)) < 0.003
assert abs(peak_pi - 2 * t2) < 0.003
peak_shift = edge_peak(ka_mid, shift=edge_shift)
pole = min(np.roots([1, -(t**2 / edge_shift + edge_shift),
                     t**2 * (1 - x_mid**2)]).real)
assert abs(peak_shift - pole) < 0.002
adjacency = np.eye(200, k=1) + np.eye(200, k=-1)
levels = eigh(-t * adjacency, np.eye(200) + overlap * adjacency,
              eigvals_only=True)
low, high = -2 * t / (1 + 2 * overlap), 2 * t / (1 - 2 * overlap)
assert abs(levels[0] - low) < 0.01 and abs(levels[-1] - high) < 0.01
exchange = hubbard * mean_weight
bond_rms = np.sqrt(kT / stiffness)
hop_rms = hop_decay * t * bond_rms / bond

# ---- Report
print(f"hopping t = {t:.2f} eV; edge period = {a:.3f} nm")
print(f"row spacing = {row_spacing:.4f} nm; bond = {bond:.4f} nm")
print(f"temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"repeated random layer: worst relative residual = {worst_spacing:.1e}")
print(f"rank of 2x2 row coupling = {rank}")
print(f"semi-ellipse test at ka = 2pi/3, eta = {eta_fine:.3f} eV")
print("E (eV), decimated DOS (1/eV), semi-ellipse (1/eV)")
for E in (0.0, 1.0, 3.0, 5.0):
    i = np.argmin(np.abs(E_grid - E))
    print(f"{E:.1f}  {rho_grid[i]:.6f}  {semi_ellipse(E):.6f}")
print(f"predicted broadening error = {broadening_error:.2e} 1/eV")
print(f"band-centre DOS = {semi_ellipse(0) * hartree:.4f} 1/hartree")
print(f"table: E = {E_table:.1f} eV, eta = {eta_table:.2f} eV")
print("n, spacing (nm), max|alpha| (eV), DOS (1/eV), |G error| (1/eV)")
for n, spacing, coupling, rho, error in table:
    print(f"{n:2d} {spacing:9.3f} {coupling:.3e} {rho:.6f} {error:.2e}")
print(f"exact broadened DOS = {-exact_table.imag / np.pi:.6f} 1/eV")
print(f"relative tolerance = {tolerance:.0e}")
for eta, count, additions in needed:
    print(f"eta {eta:.3f} eV: {count} iterations = {additions} row additions")
print(f"mean edge-state weight = {mean_weight:.5f}")
print(f"sqrt(3)/pi - 1/3 = {mean_formula:.5f}")
print(f"edge DOS at half-width kT = {dos_edge:.4f} 1/eV")
print(f"interior DOS at half-width kT = {dos_inside:.5f} 1/eV")
print(f"edge/interior DOS ratio = {dos_edge / dos_inside:.1f}")
print(f"second-neighbour hopping = {t2:.2f} eV")
print(f"edge level: ka=0.8pi {peak_mid:.3f} eV; ka=pi {peak_pi:.3f} eV")
print(f"Dirac energy with this hopping = {3 * t2:.3f} eV")
print(f"edge-site shift {edge_shift:.2f} eV: level {peak_shift:.3f} eV")
print(f"band edges without overlap = {-2 * t:.2f}, {2 * t:.2f} eV")
print(f"band edges, overlap {overlap:.2f} = {low:.2f}, {high:.2f} eV")
print(f"repulsion {hubbard:.1f} eV: first-order exchange splitting at ka=pi = {exchange:.2f} eV")
print(f"stiffness {stiffness:.0f} eV/nm^2; hop decay {hop_decay:.1f}")
print(f"thermal rms: bond {bond_rms:.4f} nm; hopping {hop_rms:.2f} eV")
print("all assertions hold")
```

It prints:

```
hopping t = 2.70 eV; edge period = 0.246 nm
row spacing = 0.2130 nm; bond = 0.1420 nm
temperature = 1300 K; kT = 0.1120 eV
repeated random layer: worst relative residual = 6.2e-15
rank of 2x2 row coupling = 1
semi-ellipse test at ka = 2pi/3, eta = 0.001 eV
E (eV), decimated DOS (1/eV), semi-ellipse (1/eV)
0.0  0.117871  0.117893
1.0  0.115832  0.115853
3.0  0.098003  0.098025
5.0  0.044507  0.044529
predicted broadening error = -2.18e-05 1/eV
band-centre DOS = 3.2080 1/hartree
table: E = 1.0 eV, eta = 0.02 eV
n, spacing (nm), max|alpha| (eV), DOS (1/eV), |G error| (1/eV)
 0     0.213 2.700e+00 0.001334 4.24e-01
 1     0.426 3.129e+00 0.005578 5.98e-01
 2     0.852 1.001e+01 0.321384 3.18e+00
 3     1.704 2.817e+00 0.006979 3.41e-01
 4     3.409 3.012e+00 0.014177 3.22e-01
 5     6.817 3.712e+00 0.033761 3.06e-01
 6    13.635 5.247e+00 0.143235 3.31e-01
 7    27.269 1.825e+00 0.108185 1.03e-01
 8    54.539 7.780e-01 0.119634 1.55e-02
 9   109.078 1.123e-01 0.115405 3.21e-04
10   218.155 2.367e-03 0.115418 1.43e-07
11   436.311 1.052e-06 0.115418 2.82e-14
12   872.621 2.079e-13 0.115418 1.14e-15
exact broadened DOS = 0.115418 1/eV
relative tolerance = 1e-10
eta 0.020 eV: 11 iterations = 2047 row additions
eta 0.010 eV: 12 iterations = 4095 row additions
eta 0.005 eV: 13 iterations = 8191 row additions
mean edge-state weight = 0.21803
sqrt(3)/pi - 1/3 = 0.21800
edge DOS at half-width kT = 0.6264 1/eV
interior DOS at half-width kT = 0.00769 1/eV
edge/interior DOS ratio = 81.4
second-neighbour hopping = 0.10 eV
edge level: ka=0.8pi 0.238 eV; ka=pi 0.200 eV
Dirac energy with this hopping = 0.300 eV
edge-site shift 0.50 eV: level 0.305 eV
band edges without overlap = -5.40, 5.40 eV
band edges, overlap 0.10 = -4.50, 6.75 eV
repulsion 3.0 eV: first-order exchange splitting at ka=pi = 0.65 eV
stiffness 3000 eV/nm^2; hop decay 3.0
thermal rms: bond 0.0061 nm; hopping 0.35 eV
all assertions hold
```
